# Where the switching thresholds of an antiferroelectric subloop merge

## The problem

A capacitor film for energy storage has a double hysteresis loop: it is unpolarized at zero field, switches to a strongly polarized state when the field rises, and switches back before the field returns to zero. Describe it by the Landau energy density

$$f(P)=\frac{a}{2}P^2-\frac{b}{4}P^4+\frac{c}{6}P^6,\qquad a,b,c>0 .$$

Here $P$ is one uniform polarization along the field, without the vacuum displacement $\varepsilon_0E$. The model reproduces a double loop but does not resolve the two opposed sublattices of a microscopic antiferroelectric. The coefficient $a$ is varied, for example by temperature, while $b$ and $c$ stay fixed. This freedom is needed: for arbitrary fixed values of all three coefficients the thresholds do not coincide.

A threshold is the field at which a uniform state loses its stability, with thermal activation and domain walls left out.

1. Find the two thresholds of the subloop at $P>0$.
2. Find the value of $a$ at which they merge, and the polarization and field there.
3. For which $a$ do two separate subloops exist?
4. Evaluate the results for $b=1.4\times10^{-3}$ MV/cm per (µC/cm²)³ and $c=2.9\times10^{-6}$ MV/cm per (µC/cm²)⁵. Take $a=0.20$ MV/cm per µC/cm² at 300 K, rising by $5\times10^{-4}$ of the same unit per kelvin.

## Hints

**Hint 1.** At fixed field the quantity to minimize is $g=f-EP$. Write down its first and second derivatives with respect to $P$.

**Hint 2.** The condition for loss of stability is quadratic in $x=P^2$. What must happen to its two roots when the thresholds merge?

**Hint 3.** For part 3, ask when the switching-back threshold passes through zero field. Two equations then hold at the same nonzero $P$.

## Full solution

### 1. The two thresholds

Equilibrium requires $\partial g/\partial P=0$, which gives

$$E(P)=aP-bP^3+cP^5 .$$

The state is stable against a small uniform change of $P$ if $\partial^2g/\partial P^2>0$. Since $E$ is held fixed in this derivative, the condition is

$$E'(P)=a-3bP^2+5cP^4>0 .$$

With $x=P^2$, stability is lost where $5cx^2-3bx+a=0$, so

$$P_\mp^2=\frac{3b\mp\sqrt{9b^2-20ac}}{10c}.$$

If the square root is real and nonzero, both roots are positive, because their sum $3b/(5c)$ and their product $a/(5c)$ are positive. The slope $E'$ is positive below $P_-$, negative between $P_-$ and $P_+$, and positive above $P_+$. The curve $E(P)$ therefore has a maximum at $P_-$ and a minimum at $P_+$.

On raising the field from zero, the film follows the lower branch up to $P_-$ and then jumps, so $E_{\rm up}=E(P_-)$. On lowering the field, the polarized state lasts down to $P_+$, so $E_{\rm down}=E(P_+)$.

### 2. The merging point

The difference of the thresholds is

$$E_{\rm up}-E_{\rm down}=-\int_{P_-}^{P_+}E'(P)\,dP .$$

The integrand $E'$ is negative inside the interval, so the difference is positive as long as $P_-<P_+$. The threshold fields can coincide only if the two polarizations coincide as well. The discriminant must then vanish:

$$9b^2-20ac=0\quad\Rightarrow\quad a_c=\frac{9b^2}{20c}.$$

The double root gives the critical polarization,

$$P_c=\sqrt{\frac{3b}{10c}} .$$

For the field, insert $P_c^2=3b/(10c)$ and $a_c$ into $E=P(a-bP^2+cP^4)$:

$$E_c=P_c\,\frac{b^2}{c}\left(\frac{9}{20}-\frac{3}{10}+\frac{9}{100}\right)
=P_c\,\frac{b^2}{c}\,\frac{45-30+9}{100}.$$

Hence

$$E_c=\frac{6b^2}{25c}\sqrt{\frac{3b}{10c}}=\frac{8}{15}\,a_cP_c .$$

The second form follows from $b^2/c=20a_c/9$ and $(6/25)(20/9)=8/15$. Because $E(P)$ is odd, the other subloop has its critical point at $(-P_c,-E_c)$.

To see what kind of point this is, take two more derivatives at $P_c$:

$$E''=P_c(-6b+20cP_c^2)=P_c(-6b+6b)=0,$$

$$E'''=-6b+60cP_c^2=-6b+18b=12b>0 .$$

The curve has a horizontal inflection and rises on both sides. With $p=P-P_c$, its leading form at $a=a_c$ is $E-E_c\simeq2bp^3$. The differential susceptibility $dP/dE=1/E'$ diverges there, but $P$ itself no longer jumps. For $a>a_c$ the slope is positive everywhere and the hysteresis is gone.

The scaling $E_c\propto b^{5/2}c^{-3/2}$ shows how sensitive the result is to the coefficients. At fixed $c$, a small relative error in $b$ appears 2.5 times larger in $E_c$, but only half as large in $P_c$.

### 3. The range with separate subloops

Two subloops separated at zero field require $E_{\rm down}>0$. At the edge of this range, $E=0$ and $E'=0$ hold at the same nonzero $P$:

$$a-bx+cx^2=0,\qquad a-3bx+5cx^2=0 .$$

Subtracting the first from the second gives $-2bx+4cx^2=0$, so $x=b/(2c)$. This exceeds the midpoint $3b/(10c)$ of the two roots and therefore belongs to $P_+$. The first equation then yields

$$a=\frac{b^2}{2c}-\frac{b^2}{4c}=\frac{b^2}{4c}.$$

To find the correct side of the edge, differentiate the threshold:

$$\frac{dE_{\rm down}}{da}=P_++E'(P_+)\frac{dP_+}{da}=P_+>0 .$$

The threshold rises with $a$, so separate subloops exist for

$$\frac{b^2}{4c}<a<\frac{9b^2}{20c}.$$

Below this range a polarized state survives at zero field once it has been reached, so the film does not return to the unpolarized state when the field is removed. Above it the response is nonlinear but single valued.

### 4. Numbers

In these units 1 µC/cm² times 1 MV/cm is 1 J/cm³. The critical values are

$$a_c=\frac{9(1.4\times10^{-3})^2}{20(2.9\times10^{-6})}=0.304\ \frac{\text{MV/cm}}{\text{µC/cm}^2},$$

$$P_c=\sqrt{\frac{3(1.4\times10^{-3})}{10(2.9\times10^{-6})}}=12.0\ \text{µC/cm}^2=0.120\ \text{C/m}^2,$$

$$E_c=\frac{8}{15}(0.3041)(12.03)=1.95\ \text{MV/cm}=1.95\times10^8\ \text{V/m}.$$

With the given linear $a(T)$, merging occurs at

$$T_c=300\ \text{K}+\frac{0.3041-0.2000}{5\times10^{-4}}\ \text{K}=508\ \text{K}.$$

The lower edge of the range is $b^2/(4c)=0.169$ in the unit of $a$, so the 300 K value of 0.20 lies inside it. At 300 K the formulas of part 1 give $P_-=7.75$ and $P_+=15.15$ µC/cm², with $E_{\rm up}=0.98$ and $E_{\rm down}=0.48$ MV/cm. A numerical field sweep in steps of 0.001 MV/cm, with $P$ relaxing downhill in $g$ after each step, jumped within two steps of both thresholds.

**Meaning for energy storage.** At a jump the field is constant, and the energy dissipated per volume equals the drop of $g$. Call the drops $D_{\rm up}$ and $D_{\rm down}$. Charging from zero to $P_{\max}$ costs $f(P_{\max})+D_{\rm up}$, and discharging returns $f(P_{\max})-D_{\rm down}$. The loss per cycle is $D_{\rm up}+D_{\rm down}$, which is the area of the subloop.

For a maximum field of 2.5 MV/cm at 300 K, the loss is 6.5 J/cm³ and the recovered energy 12.3 J/cm³. The efficiency is

$$\frac{12.27}{12.27+6.516}=65\% .$$

At $a=a_c$, with the same $b$, $c$ and maximum field, the hysteresis loss vanishes and the recovered energy is 27.1 J/cm³. The maximum polarization is smaller, 17.3 instead of 20.5 µC/cm². However, the returned energy is $\int E\,dP$ along the discharge path, and the larger $a$ raises the field on that path. Here the higher field outweighs the shorter range of $P$. Leakage and losses in the electrodes are not part of this balance. Neither is the field energy of the vacuum displacement, $\varepsilon_0E^2/2=0.28$ J/cm³ at 2.5 MV/cm, which is stored and returned without loss. Including it would raise the recovered energy at 300 K to 12.5 J/cm³ and the efficiency from 65.3% to 65.8%.

### How far this describes a real film

The parameters lie in the rough regime of zirconia-rich hafnium zirconium oxide films about 10 nm thick: polarizations of 10 to 20 µC/cm² and fields of a few MV/cm. They are not fitted to a film. The 300 K thresholds of 0.98 and 0.48 MV/cm lie below that field range, so the loss, recovered energy and efficiency above belong to the model and not to a material. The small-signal relative permittivity $1+1/(\varepsilon_0a)=57$ at 300 K is somewhat high for such films, where 30 to 40 is a rough typical value. The slope of $a(T)$ is chosen, so 508 K is no prediction for a material. Real films are polycrystalline, which breaks the assumption of one uniform $a$. A spread of 10% of $a_c$ among grains, at fixed $b$ and $c$, spreads the merging temperature by 61 K and blurs the critical point.

Thermal activation also matters. Suppose that a region of 1000 nm³ switches coherently, with an attempt rate $\nu=10^{12}$ s⁻¹ and a waiting time $t=10^{-4}$ s. It can cross a barrier of about $k_BT\ln(\nu t)=0.48$ eV at 300 K. The barrier at the field where both states have equal $g$ is 6.6 eV, so hysteresis remains, but near each threshold the barrier is small enough to cross. If the field is held for the time $t$ at each value, the thresholds move to 0.94 and 0.53 MV/cm. On heating, the loop closes when the equal-$g$ barrier has fallen to the crossable value. This happens at 439 K, about 70 K below the ideal merging temperature. In a continuous sweep the time spent near each field is much shorter, so the closing is gradual and depends on the sweep rate. For a ramp from 0 to 2.5 MV/cm in $10^{-4}$ s, two-state rate kinetics give 0.95 and 0.51 MV/cm at 300 K and a remaining width of 0.024 MV/cm at 439 K, a quarter of the ideal gap. The width has fallen to about $10^{-4}$ MV/cm at 460 K. Nucleation with domain walls, if its barrier is lower, closes the loop at a still lower temperature.

Further effects, estimated for these numbers:

- **Heating by the field.** The polarization-dependent entropy density is $-\partial f/\partial T=-(da/dT)P^2/2$. With a rough heat capacity of 3 J/(cm³ K), polarizing adiabatically from zero to $P_c$ near $T_c$ heats the film by about 6 K.
- **Vacuum displacement.** At the critical point $\varepsilon_0E_c$ is 1.4% of $P_c$. It adds to the charge measured on the electrodes.
- **Tunnelling.** For an ideal 2 eV barrier and a mass of 0.2 electron masses, the charge passed in $10^{-4}$ s at 2.5 MV/cm is about $2\times10^{-6}$ µC/cm² at zero temperature, $6\times10^{-6}$ at 300 K and $10^{-4}$ at 508 K. These values use the free-electron mass for the supply from the metal. Conserving the transverse wave vector instead lowers them by a factor of 5. All are negligible beside $P$. Leakage through traps is not included and may be much larger.
- **Breakdown.** Against a rough breakdown field of 4 MV/cm, $E_c$ stands at 49% and the maximum field at 62%. This leaves a margin in the model, but says nothing about lifetime under repeated cycling.

## Variation 1: just below the critical point

**Question.** How do the threshold gap and the switching barrier vanish as $a$ approaches $a_c$ from below?

**Solution.** Put $\delta=a-a_c<0$ and $p=P-P_c$. The derivatives found in part 2 give

$$E=E_c+\delta P_c+\delta p+2bp^3+\dots$$

The next term is $5cP_cp^4$. Setting the slope $\delta+6bp^2$ to zero gives $p=\mp q$ with $q=\sqrt{|\delta|/(6b)}$. The smaller polarization, $p=-q$, is the upward threshold. There

$$\delta p+2bp^3=|\delta|q-2bq^3=|\delta|q-\tfrac13|\delta|q=\tfrac23|\delta|q ,$$

and at $p=+q$ the value is the opposite. The gap is therefore, to leading order,

$$E_{\rm up}-E_{\rm down}\simeq\frac43|\delta|q=\frac{4|\delta|^{3/2}}{3\sqrt{6b}} .$$

The quartic term has the same value at $\pm q$, so its first-order effect cancels in the gap. At 300 K, $|\delta|=0.104$ and the law gives 0.489 MV/cm, 3% below the full model value of 0.503 MV/cm. For linear $a(T)$ the gap closes as $(T_c-T)^{3/2}$.

For the barrier, choose $E=E_c+\delta P_c$, where the truncated problem is symmetric in $p$. Integrating the field curve minus this constant field gives

$$g-g(P_c)=\frac{\delta}{2}p^2+\frac b2p^4 .$$

The minima satisfy $\delta p+2bp^3=0$ with $p\ne0$, so $p^2=|\delta|/(2b)$. Their depth below the maximum at $p=0$ is

$$\Delta g=\frac{|\delta|^2}{4b}-\frac{|\delta|^2}{8b}=\frac{\delta^2}{8b}.$$

This is the leading order in $\delta$. At 300 K the full model has equal $g$ at 0.754 MV/cm instead of $E_c+\delta P_c=0.699$ MV/cm, and its barrier there is 10% above the law. At $a=0.99\,a_c$ the deviation is 0.2%. The barrier of a region of fixed volume thus vanishes continuously. This is why thermal activation removes the loop before $a_c$ is reached: sufficiently close to $a_c$, any fixed finite volume has a barrier that can be crossed in the waiting time.

## Variation 2: a thin dielectric layer in series

**Question.** A nonpolar interface layer of thickness $d_l=0.5$ nm and relative permittivity $\varepsilon_l=25$ lies in series with a film of thickness $d_f=10$ nm. No free charge sits between them. Where do the thresholds merge when the total voltage $V$ is controlled?

**Solution.** Continuity of the displacement gives the field in the layer:

$$\varepsilon_0\varepsilon_lE_l=P+\varepsilon_0E_f .$$

Define the applied field as $E_a=V/d_f$. Adding the two voltage drops gives

$$E_a=E_f+\frac{d_l}{d_f}E_l=sE_f+\kappa P,$$

$$s=1+\frac{d_l}{d_f\varepsilon_l},\qquad \kappa=\frac{d_l}{d_f\varepsilon_0\varepsilon_l}.$$

In equilibrium $E_f=aP-bP^3+cP^5$, so

$$E_a=s\left[\left(a+\frac{\kappa}{s}\right)P-bP^3+cP^5\right].$$

Stability at fixed voltage follows from the force on $P$, which is $E_f$ minus the Landau field. When $P$ increases, $E_f=(E_a-\kappa P)/s$ falls. The force is restoring if $\kappa/s$ plus the Landau slope is positive, which is the condition $dE_a/dP>0$.

The bracket is the original problem with $a$ replaced by $a+\kappa/s$. The thresholds merge when the film's own coefficient is $a=a_c-\kappa/s$. The critical polarization remains $P_c$, and the applied critical field becomes $sE_c$.

Here $s=1.002$ and $\kappa/s=0.0225$ MV/cm per µC/cm². The merging temperature falls from 508 K to 463 K, while the applied critical field changes only from 1.952 to 1.956 MV/cm. A thin layer can thus shift the temperature of the critical point strongly and leave its polarization and applied field almost unchanged.

The result has limits. At merging, the field inside the layer is 5.5 MV/cm, above the rough 4 MV/cm used for breakdown of the film. If charge leaks through the layer and collects at the interface, the continuity condition used above fails. Charge that follows $P$ during the sweep and compensates a fixed fraction of it would reduce the temperature shift. A constant charge would only add a constant to the applied field. The 45 K and the applied critical field above therefore hold for an insulating layer without such charge.

They also require a polarization that stays uniform along the film. At merging the film's own slope at $P_c$ is $-\kappa/s$, which is negative, so only the layer keeps the uniform state from running away. If a lateral variation of $P$ costs little gradient energy, the film can split into domains before this point is reached, and the simple shift of $a$ no longer describes it.

## Table of computed values

```
b (input): 0.0014 MV/cm per (uC/cm2)^3
c (input): 2.9e-06 MV/cm per (uC/cm2)^5
a at 300 K (input): 0.2 MV/cm per uC/cm2
da/dT (input): 0.0005 MV/cm per uC/cm2 per K
relative permittivity 1/(eps0 a), 300 K: 56.47 1
critical a_c: 0.3041 MV/cm per uC/cm2
lower edge of subloop window b^2/4c: 0.169 MV/cm per uC/cm2
critical polarization P_c: 12.03 uC/cm2
critical polarization P_c, SI: 0.1203 C/m2
critical field E_c: 1.952 MV/cm
critical field E_c, SI: 1.952e+08 V/m
ideal merging temperature: 508.3 K
300 K: P at upward threshold: 7.751 uC/cm2
300 K: upward threshold: 0.9794 MV/cm
300 K: P at downward threshold: 15.15 uC/cm2
300 K: downward threshold: 0.4763 MV/cm
300 K: threshold gap: 0.5031 MV/cm
300 K: gap from leading law: 0.4889 MV/cm
drive field (input): 2.5 MV/cm
300 K: P at drive field: 20.46 uC/cm2
300 K: loss of one subloop: 6.516 J/cm3
300 K: recovered energy: 12.27 J/cm3
300 K: efficiency: 65.31 %
at a_c: P at drive field: 17.28 uC/cm2
at a_c: recovered energy: 27.07 J/cm3
coherent volume (input): 1000 nm3
attempt rate (input): 1e+12 1/s
waiting time (input): 0.0001 s
300 K: equal-g field: 0.7537 MV/cm
300 K: barrier at equal-g field: 6.63 eV
300 K: barrier crossed in waiting time: 0.4762 eV
300 K: activated upward threshold: 0.9398 MV/cm
300 K: activated downward threshold: 0.5257 MV/cm
activated loop closes at: 438.6 K
film thickness (input): 10 nm
layer thickness (input): 0.5 nm
layer relative permittivity (input): 25 1
layer: amount added to a: 0.02254 MV/cm per uC/cm2
layer: merging temperature: 463.2 K
layer: P at merging: 12.03 uC/cm2
layer: applied field at merging: 1.956 MV/cm
layer: field inside layer at merging: 5.504 MV/cm
grain spread of a (input): 10 % of a_c
grain spread of merging temperature: 60.83 K
heat capacity (rough input): 3 J/(cm3 K)
electrocaloric heating, P=0 to P_c: 6.134 K
vacuum displacement eps0 E_c / P_c: 1.436 %
tunnel barrier (input): 2 eV
tunnel mass (input): 0.2 electron masses
tunnel current at drive field: 2.289e-08 A/cm2
tunnel charge in waiting time: 2.289e-06 uC/cm2
breakdown field (rough input): 4 MV/cm
E_c / breakdown field: 48.8 %
drive / breakdown field: 62.5 %
```
